**Friction on a slow ion in a uniform electron gas**

The program tests the relation S = ηv with η = n v_F σ_tr(v_F), in atomic units. Here S is the electronic stopping, v the ion speed, n the electron density, v_F the Fermi speed and σ_tr the transport cross section. For S = 2.0 eV/Å, v = 0.2 and r_s = 2 bohr, it prints η = 0.1945 atomic units and σ_tr = 6.791 bohr², and it asserts that the same inference in SI units agrees. It sums the laboratory energy gains of the electrons with Pauli blocking kept, and asserts that the result equals the unblocked drag and, for a slow ion, approaches the friction formula. Further assertions cover the finite-speed correction for five power laws of the cross section, the thermal correction for a constant cross section, and the growth of the inferred cross section as r_s⁴. The scattering-angle routine for nuclear stopping is tested against the Coulomb result, and the collision integral against a standard fit, with which it agrees to about 1 percent. The output shows that replacing r_s = 2 by 2.1 raises the inferred cross section by 21.6 percent, and that nuclear stopping of a proton in aluminium is 15.2 percent of the electronic stopping. The latter figure takes the atomic density from r_s = 2, which is about 11 percent above that of real aluminium.

## Verification by program

```python
"""Electronic friction on a slow ion in a uniform electron gas.

Result under test (atomic units, hbar = m = e = 1):
    S = eta * v,   eta = n * vF * sigma_tr(vF),   for v much less than vF
S        electronic stopping, energy lost per unit path
v        ion speed;  vF = kF is the Fermi speed
eta      friction coefficient
n        electron density, n = 3 / (4 pi rs^3)
sigma_tr transport cross section, integral of (1-cos) dsigma/dOmega
u        electron speed in the frame of the ion
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_M = const.value("Bohr radius")
BOHR_ANG = BOHR_M * 1e10
SPEED_AU = const.value("atomic unit of velocity")
TIME_AU = const.value("atomic unit of time")
FORCE_EV_ANG = HARTREE_EV / BOHR_ANG


def unit_nodes(count):
    """Gauss-Legendre nodes and weights on [0, 1]."""
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (x + 1), 0.5 * w


def gas(rs):
    """Density and Fermi speed of the electron gas."""
    return 3 / (4 * np.pi * rs**3), (9 * np.pi / 4) ** (1 / 3) / rs


def drag_unblocked(v, kf, sigma_tr):
    """Momentum transfer from the displaced Fermi sphere, no blocking."""
    t, w = unit_nodes(60)
    u = kf - v + 2 * v * t
    edge = (kf**2 - u**2 - v**2) / (2 * u * v)
    integrand = u**4 * sigma_tr(u) * (1 - edge**2) / 2
    return np.sum(2 * v * w * integrand) / (2 * np.pi**2)


def stopping_blocked(v, kf, dsigma):
    """Laboratory energy gained by electrons per path, Pauli blocking kept."""
    t, w = unit_nodes(30)
    phi = 2 * np.pi * np.arange(64) / 64
    power = 0.0
    for ti, wi in zip(t, w):
        u = kf - v + 2 * v * ti
        edge = (kf**2 - u**2 - v**2) / (2 * u * v)
        # occupied initial directions lie below edge, empty final ones above
        start = (-1 + (edge + 1) * t)[:, None, None]
        final = (edge + (1 - edge) * t)[None, :, None]
        cosine = start * final + np.sqrt(
            (1 - start**2) * (1 - final**2)) * np.cos(phi)
        kernel = 2 * np.pi * np.mean(dsigma(cosine, u), axis=2)
        energy_before = 0.5 * (u**2 + v**2 + 2 * u * v * start[:, :, 0])
        energy_after = 0.5 * (u**2 + v**2 + 2 * u * v * final[:, :, 0])
        weights = np.outer(w * (edge + 1), w * (1 - edge))
        gain = np.sum(weights * kernel * (energy_after - energy_before))
        power += 2 * v * wi * u**3 * gain
    return power / (2 * np.pi**2) / v


def screened_dsigma(cosine, u):
    """Anisotropic, energy-dependent test case: screened Coulomb, Born."""
    return 4 / (2 * u**2 * (1 - cosine) + 1.0) ** 2


def screened_transport(u):
    t, w = unit_nodes(100)
    cosine = 2 * t - 1
    speeds = np.atleast_1d(u)[:, None]
    values = (1 - cosine) * screened_dsigma(cosine, speeds)
    return 2 * np.pi * np.sum(2 * w * values, axis=1)


def thermal_factor(t):
    """Friction at kT = t*EF over that at T = 0; fixed density, constant sigma."""
    y = np.linspace(-40, 40, 8001)
    weight = (y[1] - y[0]) / (4 * np.cosh(y / 2) ** 2)
    mu = brentq(lambda m: np.sum(weight * (m + t * y) ** 1.5) - 1,
                0.9, 1.1, xtol=1e-14)
    return np.sum(weight * (mu + t * y) ** 2)


def universal_screening(x):
    """Ziegler-Biersack-Littmark universal screening function."""
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def scattering_angle(b, eps, screening, count):
    """Classical centre-of-mass angle; lengths in screening lengths."""
    def radial(x):
        return 1 - screening(x) / (eps * x) - (b / x) ** 2
    nearest = brentq(radial, 1e-9, b + 1 / eps + 1, xtol=1e-14, rtol=1e-14)
    t, w = unit_nodes(count)
    alpha = 0.5 * np.pi * t
    root = np.sqrt(radial(nearest / np.sin(alpha)))
    integral = np.sum(0.5 * np.pi * w * np.cos(alpha) / root)
    return np.pi - 2 * b / nearest * integral


def collision_integral(eps, count):
    """Integral of sin^2(angle/2) over b^2, in squared screening lengths."""
    t, w = unit_nodes(count)
    b = 40 * t**2
    angles = np.array([scattering_angle(x, eps, universal_screening, count)
                       for x in b])
    return np.sum(80 * t * w * 2 * b * np.sin(angles / 2) ** 2)


# Inputs and the inference
stopping_ev_ang, speed, rs = 2.0, 0.2, 2.0
stopping = stopping_ev_ang / FORCE_EV_ANG
density, vf = gas(rs)
eta = stopping / speed
sigma = eta / (density * vf)
assert abs(eta - 0.19) < 0.005 and abs(sigma - 6.8) < 0.05

# The same inference wholly in SI units
force_si = stopping_ev_ang * const.e / 1e-10
density_si = 3 / (4 * np.pi * (rs * BOHR_M) ** 3)
vf_si = const.hbar * (3 * np.pi**2 * density_si) ** (1 / 3) / const.m_e
eta_si = force_si / (speed * SPEED_AU)
sigma_si = eta_si / (const.m_e * density_si * vf_si)
assert abs(eta_si / (eta * const.m_e / TIME_AU) - 1) < 1e-7
assert abs(sigma_si / (sigma * BOHR_M**2) - 1) < 1e-7

# Pauli blocking drops out of the force, even at finite speed
blocked = stopping_blocked(speed, vf, screened_dsigma)
unblocked = drag_unblocked(speed, vf, screened_transport)
assert abs(blocked / unblocked - 1) < 1e-6

# Slow limit: energy sum against the friction formula
slow = 0.01
slow_friction = stopping_blocked(slow, vf, screened_dsigma) / slow
formula_friction = density * vf * screened_transport(vf)[0]
assert abs(slow_friction / formula_friction - 1) < 1e-3

# Finite-speed factor for sigma_tr proportional to u**(-p)
for p in range(5):
    ratio_speed = 0.1
    trial_v = ratio_speed * vf
    found = drag_unblocked(trial_v, vf, lambda u: (u / vf) ** (-p))
    found /= density * vf * trial_v
    expected = 1 + (4 - p) * (1 - p) * ratio_speed**2 / 10
    assert abs(found - expected) < ratio_speed**4

# Put the inferred cross section back, as isotropic scattering
returned = stopping_blocked(
    speed, vf, lambda c, u: sigma / (4 * np.pi) + 0 * c) * FORCE_EV_ANG
assert abs(returned / stopping_ev_ang - 1) < 0.03
powers = np.linspace(0, 4, 41)
changes = np.array([100 * (drag_unblocked(
    speed, vf, lambda u: (u / vf) ** (-p)) / (density * vf * speed) - 1)
    for p in powers])

# Temperature
assert abs(thermal_factor(0.02) - 1 - np.pi**2 * 0.02**2 / 6) < 5e-6
fermi_ev = 0.5 * vf**2 * HARTREE_EV
temperature = 300.0
kt_ratio = const.k * temperature / const.e / fermi_ev
thermal_percent = 100 * np.pi**2 * kt_ratio**2 / 6

# Sensitivity to density: rough mean valence value for aluminium
rs_al = 2.1
density_al, vf_al = gas(rs_al)
sigma_al = eta / (density_al * vf_al)
assert abs(sigma_al / sigma - (rs_al / rs) ** 4) < 1e-12

# Nuclear stopping of a proton in aluminium, three valence electrons per atom;
# the atomic density follows from rs = 2, about 11 percent above the real one
for b in (0.1, 1.0, 5.0):
    angle = scattering_angle(b, 0.8, lambda x: 1.0, 60)
    assert abs(angle - 2 * np.arctan(1 / (2 * 0.8 * b))) < 1e-6
z_al, mass_al_u = 13, 27.0
mass_p = const.m_p / const.m_e
mass_al = mass_al_u * const.atomic_mass / const.m_e
ion_energy = 0.5 * mass_p * speed**2
length = 0.8854 / (1 + z_al**0.23)
eps = length * ion_energy * mass_al / (mass_p + mass_al) / z_al
max_transfer = 4 * mass_p * mass_al / (mass_p + mass_al) ** 2 * ion_energy
prefactor = density / 3 * np.pi * length**2 * max_transfer * FORCE_EV_ANG
integral_coarse = collision_integral(eps, 50)
integral_fine = collision_integral(eps, 100)
nuclear = prefactor * integral_fine
nuclear_shift = abs(prefactor * (integral_fine - integral_coarse))
assert nuclear_shift < 1e-3 * nuclear
fit = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
assert abs(eps * integral_fine / fit - 1) < 0.10  # accuracy of the fit

print(f"Input electronic stopping: {stopping_ev_ang:.1f} eV/angstrom")
print(f"Input ion speed: {speed:.1f} atomic units")
print(f"Input density parameter rs: {rs:.1f} bohr")
print(f"One hartree/bohr: {FORCE_EV_ANG:.4f} eV/angstrom")
print(f"Stopping: {stopping:.6f} hartree/bohr")
print(f"Friction eta: {eta:.4f} atomic units")
print(f"Friction eta converted: {eta_si:.3e} kg/s")
print(f"Electron density: {density:.6f} bohr^-3")
print(f"Fermi speed: {vf:.4f} atomic units")
print(f"Density times Fermi speed: {density * vf:.6f} atomic units")
print(f"Transport cross section: {sigma:.3f} bohr^2")
print(f"Transport cross section converted: {sigma_si * 1e18:.5f} nm^2")
print(f"Ion speed over Fermi speed: {speed / vf:.4f}")
print(f"Proton energy: {ion_energy * HARTREE_EV / 1000:.3f} keV")
print(f"Blocked/unblocked drag, screened test case: {blocked / unblocked:.8f}")
print(f"Slow energy sum/formula, same case: "
      f"{slow_friction / formula_friction:.6f}")
print(f"Stopping returned by full sum, constant cross section: "
      f"{returned:.4f} eV/angstrom")
print(f"Finite-speed change of drag, p = 0: {changes[0]:+.2f} percent")
print(f"Lowest change for p from 0 to 4: {changes.min():+.2f} percent")
print(f"Highest change for p from 0 to 4: {changes.max():+.2f} percent")
for edge_stopping in (1.95, 2.05):
    edge_sigma = edge_stopping / FORCE_EV_ANG / speed / (density * vf)
    print(f"Cross section if stopping is {edge_stopping:.2f} eV/angstrom: "
          f"{edge_sigma:.2f} bohr^2")
print(f"Rough aluminium rs: {rs_al:.1f} bohr")
print(f"Cross section at that rs: {sigma_al:.2f} bohr^2")
print(f"Increase from rs = 2: {100 * (sigma_al / sigma - 1):.1f} percent")
print(f"Fermi energy: {fermi_ev:.2f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal change of friction, constant sigma_tr: {thermal_percent:.1e} percent")
print(f"Aluminium atomic mass used: {mass_al_u:.0f} u")
print(f"Nuclear stopping, universal potential: {nuclear:.3f} eV/angstrom")
print(f"Its shift on doubling the nodes: {nuclear_shift:.1e} eV/angstrom")
print(f"Nuclear over electronic stopping: "
      f"{100 * nuclear / stopping_ev_ang:.1f} percent")
print(f"Collision integral over standard fit: {eps * integral_fine / fit:.3f}")
print("every check passed")
```

It prints:

```
Input electronic stopping: 2.0 eV/angstrom
Input ion speed: 0.2 atomic units
Input density parameter rs: 2.0 bohr
One hartree/bohr: 51.4221 eV/angstrom
Stopping: 0.038894 hartree/bohr
Friction eta: 0.1945 atomic units
Friction eta converted: 7.324e-15 kg/s
Electron density: 0.029842 bohr^-3
Fermi speed: 0.9596 atomic units
Density times Fermi speed: 0.028635 atomic units
Transport cross section: 6.791 bohr^2
Transport cross section converted: 0.01902 nm^2
Ion speed over Fermi speed: 0.2084
Proton energy: 0.999 keV
Blocked/unblocked drag, screened test case: 1.00000000
Slow energy sum/formula, same case: 0.999962
Stopping returned by full sum, constant cross section: 2.0346 eV/angstrom
Finite-speed change of drag, p = 0: +1.73 percent
Lowest change for p from 0 to 4: -0.98 percent
Highest change for p from 0 to 4: +1.73 percent
Cross section if stopping is 1.95 eV/angstrom: 6.62 bohr^2
Cross section if stopping is 2.05 eV/angstrom: 6.96 bohr^2
Rough aluminium rs: 2.1 bohr
Cross section at that rs: 8.25 bohr^2
Increase from rs = 2: 21.6 percent
Fermi energy: 12.53 eV
Temperature: 300 K
Thermal change of friction, constant sigma_tr: 7.0e-04 percent
Aluminium atomic mass used: 27 u
Nuclear stopping, universal potential: 0.305 eV/angstrom
Its shift on doubling the nodes: 2.1e-11 eV/angstrom
Nuclear over electronic stopping: 15.2 percent
Collision integral over standard fit: 0.992
every check passed
```
